# Terminal currents as Dirichlet-node residuals and their zero sum

After a device simulation has converged at a bias point, two decisions remain: how to extract each terminal current, and whether a zero sum of those currents is reason to accept the point. Both depend on the balance equations removed at the contacts. Their residuals are the terminal currents, and the zero sum tests conservation and, in part, convergence, but not mesh accuracy.

## One contact cell

The algebra uses atomic units, so $e=1$. Let $J_n$ and $J_p$ be the electric current densities carried by electrons and holes, and $U$ the net recombination rate. In steady state

$$\nabla\cdot J_n=U,\qquad \nabla\cdot J_p=-U .$$

Divide the device into cells of volume $V_i$, one per node. Let $I^n_{ij}$ and $I^p_{ij}$ be the currents from cell $i$ to cell $j$. A contact cell also has an outer face on the terminal, through which currents $r^n_i$ and $r^p_i$ enter the device. The outward flux through that face is minus the entering current, so integration over the cell gives

$$\sum_j I^n_{ij}-r^n_i=V_iU_i,\qquad \sum_j I^p_{ij}-r^p_i=-V_iU_i .$$

Solving for the entering currents,

$$r^n_i=\sum_j I^n_{ij}-V_iU_i,\qquad r^p_i=\sum_j I^p_{ij}+V_iU_i. \tag{1}$$

In an interior cell there is no outer face, and the solver imposes $r^n_i=r^p_i=0$. At a Dirichlet node the densities are prescribed instead, and the right sides of (1) are left over. They are the entering currents, positive into the device.

**Test on one dimension.** Let a particle density obey $n''=n$ with $n(0)=1$ and $n(2)=0$. The solution is $n=\sinh(2-x)/\sinh 2$, and the particle flux entering at the left is $-n'(0)=\coth 2$. On a mesh of spacing $h$ the contact cell has length $h/2$. Taylor expansion of the face flux gives

$$\frac{n_0-n_1}{h}=-n'(0)-\frac h2 n''(0)+O(h^2).$$

The loss in the half cell is $\tfrac h2 n_0=\tfrac h2n''(0)$. Adding it, as the cell balance requires, removes the first-order error. (The particle flux of electrons is minus their electric current, which is why the loss is added here and subtracted in (1).)

With 40 and then 80 intervals, the absolute error of the full residual is $3.40\times10^{-4}$ and $8.50\times10^{-5}$, a factor of 4. The face flux alone errs by $2.47\times10^{-2}$ and $1.24\times10^{-2}$, a factor of 2. The contact-cell term therefore matters for a single carrier. It vanishes at an ideal ohmic contact where $np=n_i^2$ and $U$ is proportional to $np-n_i^2$, but not if, for example, light generates carriers there.

## The current on one edge

The proof needs one property of the edge current, $I_{ij}=-I_{ji}$. For the Scharfetter–Gummel form it can be derived. Measure the potential $\psi$ in units of the thermal voltage and let $D$ be the diffusivity, with the Einstein relation assumed. Then

$$J_n=D\left(\frac{dn}{dx}-n\frac{d\psi}{dx}\right)\quad\Longrightarrow\quad \frac{d}{dx}\left(ne^{-\psi}\right)=\frac{J_n}{D}e^{-\psi}.$$

Take $J_n$ and $D$ constant and $\psi$ linear on an edge of length $h$, with $\delta=\psi_j-\psi_i$. Integrating from $i$ to $j$ and multiplying by $e^{\psi_i}$,

$$n_je^{-\delta}-n_i=\frac{J_nh}{D\delta}\left(1-e^{-\delta}\right).$$

Solve for $J_n$, write $B(x)=x/(e^x-1)$, and multiply by the face size $A_{ij}$. With $g_{ij}=D_{ij}A_{ij}/h_{ij}$,

$$I^n_{ij}=g^n_{ij}\left[n_jB(\delta)-n_iB(-\delta)\right]. \tag{2}$$

Holes see the opposite potential and carry the opposite charge. Replacing $\psi\to-\psi$ and reversing the current gives

$$I^p_{ij}=g^p_{ij}\left[p_iB(\delta)-p_jB(-\delta)\right]. \tag{3}$$

Exchanging $i$ and $j$ turns $\delta$ into $-\delta$ and reverses both brackets. Antisymmetry follows if $g_{ij}=g_{ji}$, that is, if the two cells share one face size, one distance and one diffusivity.

**Two limits.** In equilibrium $n_j=n_ie^{\delta}$, and since $e^\delta B(\delta)=B(-\delta)$ the electron current vanishes. For uniform density, $B(\delta)-B(-\delta)=-\delta$ leaves $I^n_{ij}=-g^n_{ij}n\delta$, which is Ohm's law.

The second limit was tested on a distorted triangular mesh with 54 nodes. Its couplings $A_{ij}/h_{ij}$ come from the cotangents of the angles opposite each edge, and 21 of them are negative. A resistor of length 8, width 5, density 1.7, unit diffusivity and potential drop 2 should carry $1.7\times2\times5/8=2.125$ in dimensionless units. The summed contact residual is 2.125000.

## Any number of contacts

Define the current of terminal $c$ by summing over its nodes:

$$I_c=\sum_{i\in c}\left(r^n_i+r^p_i\right).$$

The assumptions are these:

- each face carries one antisymmetric current;
- the same $U_i$ enters both balances of a cell;
- the boundary outside the contacts is insulating;
- the state is steady;
- the interior balances are solved;
- each contact node belongs to one terminal.

Add the two parts of (1). Recombination cancels within the cell, because it removes one electron and one hole:

$$r^n_i+r^p_i=\sum_j I_{ij},\qquad I_{ij}=I^n_{ij}+I^p_{ij}.$$

Now sum over every node. Each edge appears twice, once from each end, so

$$\sum_i\left(r^n_i+r^p_i\right)=\sum_{\text{edges}}\left(I_{ij}+I_{ji}\right)=0 .$$

Separating contact nodes from interior nodes,

$$\sum_c I_c=-\sum_{i\,\text{interior}}\left(r^n_i+r^p_i\right). \tag{4}$$

This holds for any densities and potentials, solved or not. When the interior balances are solved, the right side is zero and

$$\boxed{\sum_c I_c=0.}$$

Cell shape, dimension and the sign of $g_{ij}$ were not used. The result therefore holds on any finite-volume mesh that meets the listed assumptions. Negative couplings can still spoil the positivity or accuracy of the densities.

For one carrier the edges cancel but recombination remains:

$$\sum_c I_c^n=-\sum_iV_iU_i,\qquad \sum_c I_c^p=+\sum_iV_iU_i. \tag{5}$$

**Test with three contacts.** The triangular mesh was given a random potential and nonlinear recombination. The dimensionless terminal currents are $-1.68471$, $1.73878$ and $-0.05407$, with sum $1.8\times10^{-15}$. The integrated recombination is 0.958, and the carrier sums satisfy (5) within the test tolerance of $10^{-10}$.

**Two ways to break it.** If each cell uses its own mobility for a shared face, $I_{ij}+I_{ji}\neq0$. The terminal sum on this mesh is then 1.604. If instead the hole balance uses $1.1U_i$, each cell keeps $0.1V_iU_i$ after the addition. The predicted sum is 0.09377, and the computed one is the same.

**Outside steady state.** The continuity equations acquire $\partial n/\partial t=\nabla\cdot J_n-U$ and $\partial p/\partial t=-\nabla\cdot J_p-U$. Subtracting the first from the second gives $\nabla\cdot(J_n+J_p)=-\partial(p-n)/\partial t$, so the conduction currents alone need not close. For fixed dopant charge, Gauss's law for an interior cell, on the same faces, reads $\sum_j\Phi_{ij}=V_i(p_i-n_i+N_i)$, where $\Phi_{ij}$ is the displacement flux in units that absorb $4\pi$ and $N_i$ is the net dopant charge density. Its time derivative supplies the missing term, and $I_{ij}+d\Phi_{ij}/dt$ takes the place of $I_{ij}$ in the proof. The terminal current then includes the displacement current through the contact's outer face, and the free boundary must carry none.

## Moving the measurement into the device

Choose weights $w_i=1$ on terminal $c$, $w_i=0$ on the other terminals, and any values inside. Multiply the cell sum by $w_i$ and pair the two ends of each edge:

$$\sum_iw_i\sum_jI_{ij}=\sum_{\text{edges}}\left(w_iI_{ij}+w_jI_{ji}\right)=\sum_{\text{edges}}(w_i-w_j)I_{ij}.$$

The left side is $I_c$ plus the weighted interior residuals. Hence

$$I_c=\sum_{\text{edges}}(w_i-w_j)I_{ij}-\sum_{i\,\text{interior}}w_i\left(r^n_i+r^p_i\right). \tag{6}$$

For a solved state the last sum vanishes. If $w$ steps from 1 to 0 across an internal line, $I_c$ is the total current through that line. Random interior weights reproduced all three currents of the triangular mesh within $10^{-10}$. Weights for different terminals can be chosen to add to one at every node; every difference $w_i-w_j$ then adds to zero, which proves the closure a second time.

## A wide-gap transistor

The example is a two-dimensional npn transistor at 300 K with round parameters in the rough regime of 4H-SiC. The wide gap matters because it makes the intrinsic density tiny:

$$n_i=2\times10^{19}\,e^{-3.25/(2\times0.025852)}\approx1.0\times10^{-8}\ \mathrm{cm^{-3}} .$$

The emitter, base and collector dopings are $10^{19}$, $10^{17}$ and $10^{16}\ \mathrm{cm^{-3}}$, taken as fully active. The emitter is 1000 nm wide and 300 nm deep, and the collector begins at 800 nm. Mobilities are 400 cm²/Vs for electrons and 100 cm²/Vs for holes, and the Shockley–Read–Hall lifetime is 10 ns. The emitter is at 0 V, the base at 2.8 V and the collector at 10 V. Poisson's equation and the two continuity equations are solved in turn, and the cycle is repeated until the densities stop changing.

On the fine mesh, per millimetre of device width,

$$-75.73+8.24+67.49=0.00\ \mathrm{\mu A/mm}$$

for emitter, base and collector. The unrounded sum is $-3.1\times10^{-7}$ µA/mm. The printed digits show the balance, not the mesh accuracy: halving the mesh spacing once more lowers the collector current by about 0.5% and the base current by about 2.5%. A further halving leaves the collector shift near 0.5% but raises the base shift to about 4%. Spread over the 1000 nm emitter, the collector current is about 6.7 A/cm². The electron terminal sum is $-1.196$ µA/mm and the hole sum $+1.196$ µA/mm, equal to minus and plus the integrated recombination, as (5) requires.

A one-dimensional estimate checks the size. The depletion layers take about 56 nm and 99 nm from the 500 nm base, leaving $W\approx344$ nm. Diffusion of injected electrons, $qD_nn_i^2e^{V_{BE}/V_T}/(N_BW)$ with $V_T$ the thermal voltage, then gives about 53 µA/mm for a 1000 nm emitter. The computed current is 1.27 times the estimate. The estimate omits flow from the emitter's side wall, which may contribute to the difference; this was not tested.

The base current of 8.24 µA/mm far exceeds the recombination. From (5), the remaining 7.05 µA/mm is minority current through contacts: electrons reaching the base contact and holes reaching the emitter or collector. One-dimensional diffusion of holes across the 300 nm emitter gives only about 0.15 µA/mm. Subtracting this estimate leaves about 6.9 µA/mm of electrons collected by the base contact, which begins 562 nm from the emitter edge.

## What closure does and does not show

The coarse mesh has 833 nodes and the fine mesh 3201. Relative to the collector current, the terminal sum is $2.0\times10^{-10}$ on the coarse mesh and $4.5\times10^{-9}$ on the fine one. Yet the coarse collector and base currents differ from the fine ones by 1.8% and 7.2%. The mesh with the better closure is the coarser one, so closure says nothing here about discretization error. The cause of the weaker closure on the finer mesh was not tested.

Closure does respond to incomplete convergence. After one outer iteration on the coarse mesh it is $4.5\times10^{-5}$, because recombination was evaluated with different densities in the two carrier solves. The response is only partial. The right side of (4) is a sum of carrier residuals, so residuals that cancel, or an unconverged Poisson equation, can leave the terminal sum at zero. The residuals and the changes between iterations must be checked as well.

Rounding sets another limit. In (2), a heavily doped region produces two large terms that nearly cancel. Machine precision times the sum of their magnitudes is a rounding scale, not an expected error. At a base bias of 2.0 V on the coarse mesh, with the collector still at 10 V, this scale is $6.1\times10^{-7}$ µA/mm and the terminal sum is $-3.4\times10^{-8}$ µA/mm. The emitter residual, $-5.7\times10^{-8}$ µA/mm, is dominated by that error. The base current is about $2.3\times10^{-8}$ µA/mm and the collector current is negligible, so the emitter current on this mesh is near $-2.3\times10^{-8}$ µA/mm. That value is not mesh-converged either; it more than doubles on the fine mesh.

The collector current is smaller still. Its contact residual is $-1.0\times10^{-11}$ µA/mm, while a cut at 1200 nm, inside the collector depletion layer, gives $+3.1\times10^{-12}$ µA/mm. By (6), the difference is the summed rounding residual between cut and contact. Few carriers occupy the depleted layer, so the large opposing terms are absent there.

The cut value has a separate test. Between 2.8 V and 2.0 V it falls as $e^{-\Delta V/V_T}$ times a factor 1.23. The neutral base narrows from about 344 to 288 nm, which predicts a factor $344/288\approx1.19$. At 2.8 V, cut and contact agree to the printed digits. For a small current in a wide-gap device, a cut through a depleted layer is therefore preferable when such a layer separates the terminals.

## Beside a real device

Silicon carbide power transistors typically run near 100 A/cm² or above, with gains of several tens or more; these are rough figures. The model's 6.7 A/cm² is low because of the chosen bias: another 70 mV on the base brings it to about 97 A/cm². The gain of 8.2 is low mainly because the base contact sits on lightly doped material and collects electrons. A real contact normally has a heavily doped layer beneath it, which holds electrons back from the metal.

The assumption most clearly broken is full ionization. If $10^{17}\ \mathrm{cm^{-3}}$ were the chemical acceptor density, with an assumed 0.20 eV level, only 13.7% would be ionized in the neutral base. At fixed bias and base width, electron injection would rise by $1/0.137\approx7.3$, taking the collector current to roughly 490 µA/mm. With the acceptor ionization solved together with the potential, so that the base width is free to adjust, the model gives about 520 µA/mm. An assumed 50 meV gap narrowing in the emitter would multiply hole injection there by 6.9. At 450 K, with bias and gap fixed, the injection factor $n_i^2e^{V_{BE}/V_T}$ grows about 1100 times. The injected electron density would then approach the base doping, so low injection fails and the current need not grow by the same factor.

Surface recombination is also left out; it adds to the base current and can limit the gain. Raising the vertical electron mobility by 20% raises the collector current by 19%. The largest field along a mesh edge is 0.23 MV/cm on the fine mesh (0.21 on the coarse one), and on finer meshes the field magnitude at the emitter corner is about 0.25 MV/cm. This compares with a rough breakdown field of 2.5 MV/cm, and the estimated impact ionization and band-to-band tunnelling are negligible. These corrections change the currents; they leave the zero sum intact if their discrete form keeps the assumptions of the proof. The numerical output lists the remaining estimates.

## Numbers as computed

```
Triangular mesh: nodes 54, negative couplings 21
Its terminal currents (dimensionless): [-1.68471  1.73878 -0.05407]
Their sum 1.8e-15; recombination 0.95799
Sum with node-owned mobility 1.60371
Sum with hole rate 10% high 0.09377
Predicted for that case 0.09377
Resistor residual 2.125000, continuum 2.125000
Half-cell test, residual errors: 3.400e-04, 8.500e-05
Half-cell test, face-only errors: 2.466e-02, 1.242e-02
Temperature 300 K; thermal voltage 25.852 mV
Gap 3.25 eV; band densities 2e+19, 2e+19 cm^-3
Intrinsic density 1.005e-08 cm^-3; permittivity ratio 9.7
Doping E, B, C: 1e+19, 1e+17, 1e+16 cm^-3
Mobility n, p: 400, 100 cm2/Vs; lifetime 10 ns
Domain 2000 x 2300 nm; emitter 1000 x 300 nm; collector from 800 nm
Top contacts: emitter x=0-609 nm, base x=1562-2000 nm
Bias: base 2.8 V, collector 10.0 V, emitter 0 V
Nodes coarse, fine: 833, 3201
Outer iterations coarse, fine: 11, 11
Fine emitter current -75.727294 uA/mm
Fine base current 8.241391 uA/mm
Fine collector current 67.485902 uA/mm
Fine terminal sum -3.07e-07 uA/mm
Electron terminal sum -1.195574 uA/mm
Hole terminal sum 1.195574 uA/mm
Integrated recombination 1.195574 uA/mm
Collector current through cut at 1200 nm 67.485902 uA/mm
Current gain 8.19; collector / 1D estimate 1.273
Coarse-to-fine shift: collector 1.79%, base 7.23%
Relative closure coarse, fine: 2.0e-10, 4.5e-09
Relative closure after one outer iteration 4.5e-05
At 2.0 V, coarse: emitter residual -5.72e-08 uA/mm
At 2.0 V: collector residual -1.01e-11 uA/mm
At 2.0 V: depleted-cut current 3.07e-12 uA/mm
At 2.0 V: terminal sum -3.41e-08 uA/mm
At 2.0 V: rounding scale 6.14e-07 uA/mm
Cut-current ratio / exponential law 1.228
Peak field 0.228 MV/cm (rough breakdown 2.5 MV/cm)
Impact-ionization integral, upper size 1.8e-30
Band-to-band tunnelling exponent 785
Emitter degeneracy shift 4.57 meV
Ionized if chemical doping: base 0.137, emitter 0.268
50 meV emitter gap narrowing: hole injection x 6.92
20% higher vertical electron mobility: IC x 1.186
Velocity-saturated electron charge / collector doping 2.1e-04
Emitter Auger lifetime 20.0 ns
450 K at fixed bias and gap: injection factor 1117
```
